**Stress relaxation and the buried compression maximum**

For a constant surface concentration, constant diffusivity $D$ and uniform Maxwell relaxation time $\tau=6\eta/M$, the compression maximum leaves the surface at $t^*=0.854\,\tau$; here $\eta$ is the shear viscosity and $M=E/(1-\nu)$ the biaxial modulus. The program asserts that the full tensor Maxwell law gives this $\tau$, and that direct integration over arrival times agrees with the closed-form profile $P/(M\beta)=e^{-u^2}\,\mathrm{Re}\,w(x+iu)$, with $\beta$ the free strain, $u=z/(2\sqrt{Dt})$, $x=\sqrt{t/\tau}$ and $w$ the Faddeeva function. A separate finite-volume plate calculation is asserted to reproduce the depth and height of the maximum, the surface compression and the time at which central tension peaks. Three controls are asserted to keep the maximum at the surface: no relaxation, relaxation only after diffusion, and a linearly rising surface concentration. In the 48 h example the maximum is about 93 MPa at a depth of 10.5 µm, against 49 MPa at the surface. The output also shows that the state at 48 h is sensitive to how viscosity varies with composition: with the viscosity of the potassium-rich surface glass doubled, the maximum is still at the surface at that time, though it can move inside later.

## Program and output

```python
"""Stress maximum below the surface in potassium-for-sodium exchanged glass.

Result under test: with a constant surface concentration and Maxwell shear
relaxation, compression P (before subtracting its plate mean) is
    P / (M*beta) = exp(-u^2) Re w(x + i u),
    u = z / (2 sqrt(D t)),  x = sqrt(t/tau),  tau = 6 eta / M,
and its maximum leaves the surface when x passes the maximum of Dawson's F.
M = E/(1-nu): biaxial modulus; beta: free linear strain at full exchange;
D: interdiffusion coefficient; eta: shear viscosity; z: depth; t: time;
w: Faddeeva function. Compression is positive in P, tension in sigma.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import dawsn, erfc, wofz

HOUR, MICRON, MPA = 3600.0, 1e-6, 1e6
young, poisson, viscosity = 70e9, 0.22, 1e15
diffusivity, free_strain, half_plate = 1e-15, 0.008, 500e-6
run_hours = 48.0
modulus = young / (1 - poisson)
tau = 6 * viscosity / modulus
full_stress = modulus * free_strain


def closed_form(u, x):
    return np.exp(-u**2) * wofz(x + 1j * u).real


def survived(u, time, response):
    """Sum over arrivals, each weighted by response(age); time in units of tau."""
    def integrand(v):
        age = max(time * (1 - (u / v)**2), 0.0)
        return np.exp(-v * v) * response(age)
    cuts = [p for p in (2*u, 5*u, 20*u, 100*u, 1.0, 3.0) if u < p < 8]
    value = quad(integrand, u, 8, points=sorted(set(cuts)), limit=300,
                 epsabs=1e-11, epsrel=1e-10)[0]
    return 2 / np.sqrt(np.pi) * value


def onset(response, low, high):
    """Time at which stress just below the surface overtakes the surface."""
    return brentq(lambda t: survived(1e-3, t, response) - response(t), low, high)


def simulate(hours, relax_time=tau, surface=lambda t: 1.0, d_ratio=1.0,
             visc_ratio=1.0, shear_scale=np.inf, split=None, nodes=400, steps=1500):
    """Finite-volume diffusion and Maxwell stress in half of a symmetric plate.

    With split set, only diffusion acts before it and only relaxation after it.
    """
    s = np.linspace(0, 1, nodes)
    z = half_plate * np.sinh(5 * s) / np.sinh(5)
    dz = np.diff(z)
    cell = np.zeros(nodes)
    cell[:-1] += dz / 2
    cell[1:] += dz / 2
    times = hours * HOUR * np.linspace(0, 1, steps + 1)**2
    c, sigma, centre = np.zeros(nodes), np.zeros(nodes), [0.0]
    for start, end in zip(times[:-1], times[1:]):
        dt = end - start
        diffusing = split is None or start < split * HOUR
        relaxing = split is None or not diffusing
        new = c.copy()
        if diffusing:
            g = diffusivity * d_ratio**(0.5 * (c[1:] + c[:-1])) * dt / dz
            band = np.zeros((3, nodes))
            band[1] = cell
            band[1, :-1] += g
            band[1, 1:] += g
            band[0, 1:] = -g
            band[2, :-1] = -g
            rhs = cell * c
            band[1, 0], band[0, 1], rhs[0] = 1.0, 0.0, surface(end)
            new = solve_banded((1, 1), band, rhs)
        decay = np.ones(nodes)
        if relaxing:
            y = np.maximum(np.abs(sigma) / (2 * shear_scale), 1e-9)
            decay = np.exp(-dt / (relax_time * visc_ratio**c * y / np.sinh(y)))
        half = np.sqrt(decay)
        trial = sigma * decay - full_stress * (new - c) * half
        strain_step = -(cell @ trial) / (modulus * (cell @ half))
        sigma = trial + modulus * strain_step * half
        c = new
        centre.append(sigma[-1])
    return z, c, -sigma, times, np.array(centre)


def peak(z, stress):
    fine = np.linspace(0, 80 * MICRON, 80001)
    values = CubicSpline(z, stress)(fine)
    i = int(np.argmax(values))
    return fine[i], values[i]


u_grid = np.linspace(0, 3, 30001)


def formula_state(hours):
    """Depth of maximum, maximum, surface compression, mean removed."""
    t = hours * HOUR
    x = np.sqrt(t / tau)
    mean = (full_stress * np.sqrt(diffusivity * tau) * 2 * dawsn(x)
            / np.sqrt(np.pi) / half_plate)
    profile = closed_form(u_grid, x)
    i = int(np.argmax(profile))
    return (u_grid[i] * 2 * np.sqrt(diffusivity * t),
            full_stress * profile[i] - mean, full_stress * profile[0] - mean, mean)


# Tensor Maxwell law at fixed in-plane strain and zero normal stress.
shear = young / (2 * (1 + poisson))
bulk = young / (3 * (1 - 2 * poisson))


def plane_stress(viscous):
    ex = 1e-3
    # Solve zero normal stress for the normal strain ez.
    ez = -(2 * bulk * ex - 4 * shear * ex / 3 + 4 * shear * viscous) / (
        bulk + 4 * shear / 3)
    trace = 2 * ex + ez
    return bulk * trace + 2 * shear * (ex - trace / 3 - viscous), ex, trace


def viscous_rate(t, state):
    stress, ex, trace = plane_stress(state[0])
    deviator = 2 * shear * (ex - trace / 3 - state[0])
    return [deviator / (2 * viscosity)]


flow = solve_ivp(viscous_rate, (0, 2 * tau), [0.0], rtol=1e-9, atol=1e-14)
tensor_ratio = plane_stress(flow.y[0, -1])[0] / plane_stress(0.0)[0]
assert abs(tensor_ratio / np.exp(-2) - 1) < 1e-5
assert abs(plane_stress(0.0)[0] / (modulus * 1e-3) - 1) < 1e-10

# Closed form against the hereditary integral over arrival times.
for u, t in [(0.2, 0.5), (0.5, 1.5), (0.8, 3.0), (1.3, 6.0)]:
    z0 = 2 * u * np.sqrt(t)
    direct = quad(lambda a: np.exp(-(t - a)) * z0 / (2 * np.sqrt(np.pi) * a**1.5)
                  * np.exp(-z0**2 / (4 * a)), 0, t, epsabs=1e-11, limit=300)[0]
    assert abs(direct - closed_form(u, np.sqrt(t))) < 1e-7

# Onset from the arrival sum, against the maximum of Dawson's function.
x_star = minimize_scalar(lambda x: -dawsn(x), bounds=(0.5, 1.5), method="bounded",
                         options={"xatol": 1e-10}).x
onset_direct = onset(lambda a: np.exp(-a), 0.3, 3.0)
assert abs(onset_direct - x_star**2) < 3e-3

# One maximum only: at the surface before onset, inside afterwards.
coarse_u = np.linspace(0, 4, 2001)
for x in np.linspace(0.3, 6, 58):
    rising = np.diff(closed_form(coarse_u, x)) > 0
    assert rising[0] == (x > x_star)
    assert np.count_nonzero(rising[1:] != rising[:-1]) == int(x > x_star)
late_u = u_grid[np.argmax(closed_form(u_grid, 20.0))]
assert abs(late_u * np.sqrt(2) - 1) < 0.01
assert formula_state(1.02 * x_star**2 * tau / HOUR)[0] < 0.5 * MICRON

# Fraction of the stress that must be able to relax.
steepest = minimize_scalar(lambda x: 1 - 2 * x * dawsn(x), bounds=(1, 2.5),
                           method="bounded")
fraction_min = 1 / (1 - steepest.fun)
for shift, expected in [(-0.01, False), (0.01, True)]:
    f = fraction_min + shift

    def partial(age, f=f):
        return 1 - f + f * np.exp(-age)
    moved = any(survived(1e-3, x * x, partial) > partial(x * x)
                for x in np.linspace(0.5, 4, 36))
    assert moved == expected

# Full plate calculation against the formulas.
z, c, stress, times, centre = simulate(run_hours)
sim_depth, sim_peak = peak(z, stress)
depth, maximum, surface_stress, tension = formula_state(run_hours)
assert np.all(np.diff(c) < 1e-12)
assert abs(sim_depth / depth - 1) < 0.02
assert abs(sim_peak - maximum) < 0.003 * full_stress
assert abs(stress[0] - surface_stress) < 0.003 * full_stress
assert abs(centre[-1] / tension - 1) < 0.01
tension_time = times[np.argmax(centre)]
assert abs(tension_time / (x_star**2 * tau) - 1) < 0.02
rough = simulate(run_hours, nodes=200, steps=750)
rough_depth, rough_peak = peak(rough[0], rough[2])

# Stress diffuses with surface value R(t), also for non-exponential R.
stretch = 0.6


def stretched(age):
    return np.exp(-age**stretch)


fading = simulate(run_hours, surface=lambda t: stretched(t / tau))
for zi in (5e-6, 15e-6, 30e-6):
    ui = zi / (2 * np.sqrt(diffusivity * run_hours * HOUR))
    expected = survived(ui, run_hours * HOUR / tau, stretched)
    assert abs(CubicSpline(z, fading[1])(zi) - expected) < 0.004
onset_stretched = onset(stretched, 0.2, 20.0) * tau

# Controls that remove one ingredient at a time.
elastic = simulate(run_hours, relax_time=np.inf)
separate = simulate(2 * run_hours, split=run_hours)
ramp = simulate(run_hours, surface=lambda t: t / (run_hours * HOUR))
control_depths = [peak(r[0], r[2])[0] for r in (elastic, separate, ramp)]
assert max(control_depths) == 0.0
assert abs(separate[2][0] / elastic[2][0] / np.exp(-run_hours*HOUR/tau) - 1) < 0.01

# Neglected effects, with rough sizes.
variants = [
    ("D at K-rich surface 1/3 of bulk", dict(d_ratio=1/3)),
    ("viscosity at K-rich surface x2", dict(visc_ratio=2.0)),
    ("viscosity at K-rich surface x0.5", dict(visc_ratio=0.5)),
    ("surface fills with time constant 2 h",
     dict(surface=lambda t: 1 - np.exp(-t / (2 * HOUR)))),
    ("stress-thinning, shear scale 200 MPa", dict(shear_scale=200e6)),
]
x_run = np.sqrt(run_hours * HOUR / tau)
length = 2 * np.sqrt(diffusivity * run_hours * HOUR)
u_peak = depth / length
c_peak = erfc(u_peak)
survival_peak = closed_form(u_peak, x_run) / c_peak
age_peak = survived(u_peak, x_run**2, lambda a: a) / c_peak * tau
expansion_gap, cooling = 5e-7, 430.0
cool_stress = modulus * expansion_gap * cooling
cooled = full_stress * closed_form(u_grid, x_run) - cool_stress * erfc(u_grid)
cooled_depth = u_grid[np.argmax(cooled)] * length
bath, barrier_ev = 723.15, 4.0

print(f"Young modulus {young/1e9:.0f} GPa; Poisson ratio {poisson:.2f}")
print(f"viscosity {viscosity:.1e} Pa s; D {diffusivity:.1e} m2/s")
print(f"surface free strain {100*free_strain:.2f} %; plate {2e3*half_plate:.1f} mm")
print(f"biaxial modulus M {modulus/1e9:.2f} GPa")
print(f"unrelaxed stress M*beta {full_stress/MPA:.1f} MPa")
print(f"relaxation time tau {tau/HOUR:.2f} h")
print(f"tensor law: stress left after 2 tau {tensor_ratio:.5f}")
print(f"Dawson maximum x* {x_star:.5f}; t*/tau {x_star**2:.5f}")
print(f"t*/tau from arrival sum {onset_direct:.4f}")
print(f"onset time t* {x_star**2*tau/HOUR:.2f} h")
print(f"central tension peaks in plate run at {tension_time/HOUR:.2f} h")
print(f"least relaxing fraction {fraction_min:.4f}")
print(f"late-time u of maximum at t = 400 tau {late_u:.4f}")
print("time h | max depth um | max MPa | surface MPa | central tension MPa")
for hours in (8, 16, 24, 48, 96):
    a, b, d, e = formula_state(hours)
    print(f"{hours:3d} | {a/MICRON:.2f} | {b/MPA:.1f} | {d/MPA:.1f} | {e/MPA:.2f}")
print(f"main case {run_hours:.0f} h: t/tau {x_run**2:.3f}, x {x_run:.3f}")
print(f"diffusion length 2 sqrt(Dt) {length/MICRON:.2f} um")
print(f"surface: relative K 1.000, age {run_hours:.1f} h,"
      f" surviving fraction {np.exp(-x_run**2):.4f}")
print(f"maximum: relative K {c_peak:.4f}, mean age {age_peak/HOUR:.1f} h,"
      f" surviving fraction {survival_peak:.4f}")
print(f"P/(M beta) at maximum {closed_form(u_peak, x_run):.4f}")
print(f"plate run: depth {sim_depth/MICRON:.2f} um, max {sim_peak/MPA:.1f} MPa,"
      f" surface {stress[0]/MPA:.1f} MPa")
print(f"shift on halving mesh and steps: {(rough_depth-sim_depth)/MICRON:.3f} um,"
      f" {(rough_peak-sim_peak)/MPA:.3f} MPa")
for name, d in zip(("no relaxation", "relaxation after diffusion",
                    "linearly rising surface K"), control_depths):
    print(f"control, {name}: max depth {d/MICRON:.2f} um")
for name, options in variants:
    r = simulate(run_hours, **options)
    d, p = peak(r[0], r[2])
    print(f"{name}: depth {d/MICRON:.2f} um, max {p/MPA:.1f},"
          f" surface {r[2][0]/MPA:.1f} MPa")
print(f"stretched relaxation, exponent {stretch}: onset {onset_stretched/HOUR:.2f} h")
print(f"cooling {cooling:.0f} K, expansion gap {expansion_gap:.1e} /K:"
      f" {cool_stress/MPA:.1f} MPa, depth {cooled_depth/MICRON:.2f} um")
for change in (-10, 10):
    factor = np.exp(barrier_ev * constants.e / constants.k
                    * (1 / (bath + change) - 1 / bath))
    print(f"bath {bath-273.15+change:.0f} C, viscous barrier {barrier_ev:.0f} eV:"
          f" tau {tau*factor/HOUR:.2f} h, onset {x_star**2*tau*factor/HOUR:.2f} h")
print("all good")
```

It prints:

```
Young modulus 70 GPa; Poisson ratio 0.22
viscosity 1.0e+15 Pa s; D 1.0e-15 m2/s
surface free strain 0.80 %; plate 1.0 mm
biaxial modulus M 89.74 GPa
unrelaxed stress M*beta 717.9 MPa
relaxation time tau 18.57 h
tensor law: stress left after 2 tau 0.13534
Dawson maximum x* 0.92414; t*/tau 0.85403
t*/tau from arrival sum 0.8551
onset time t* 15.86 h
central tension peaks in plate run at 15.85 h
least relaxing fraction 0.7784
late-time u of maximum at t = 400 tau 0.7062
time h | max depth um | max MPa | surface MPa | central tension MPa
  8 | 0.00 | 460.1 | 460.1 | 6.58
 16 | 0.05 | 296.2 | 296.2 | 7.17
 24 | 2.94 | 201.6 | 190.3 | 6.89
 48 | 10.50 | 92.6 | 48.9 | 5.27
 96 | 21.41 | 39.0 | 0.7 | 3.35
main case 48 h: t/tau 2.585, x 1.608
diffusion length 2 sqrt(Dt) 26.29 um
surface: relative K 1.000, age 48.0 h, surviving fraction 0.0754
maximum: relative K 0.5721, mean age 31.1 h, surviving fraction 0.2382
P/(M beta) at maximum 0.1363
plate run: depth 10.50 um, max 92.6 MPa, surface 48.9 MPa
shift on halving mesh and steps: -0.007 um, 0.009 MPa
control, no relaxation: max depth 0.00 um
control, relaxation after diffusion: max depth 0.00 um
control, linearly rising surface K: max depth 0.00 um
D at K-rich surface 1/3 of bulk: depth 5.33 um, max 81.6, surface 50.4 MPa
viscosity at K-rich surface x2: depth 0.00 um, max 184.1, surface 184.1 MPa
viscosity at K-rich surface x0.5: depth 15.40 um, max 69.2, surface 2.4 MPa
surface fills with time constant 2 h: depth 9.89 um, max 97.5, surface 55.3 MPa
stress-thinning, shear scale 200 MPa: depth 10.90 um, max 91.0, surface 38.4 MPa
stretched relaxation, exponent 0.6: onset 26.65 h
cooling 430 K, expansion gap 5.0e-07 /K: 19.3 MPa, depth 11.58 um
bath 440 C, viscous barrier 4 eV: tau 45.68 h, onset 39.01 h
bath 460 C, viscous barrier 4 eV: tau 7.74 h, onset 6.61 h
all good
```
